# Continuous escape of a unit-winding polarization vortex into the third component: a program that tests the result

```python
"""
RESULT UNDER TEST
A planar polarization vortex of winding +1 can be deformed continuously, with
its rim fixed, into a field that has no zero, by the explicit map
    p(x, y; s, a) = (-u*y, u*x, s*w),      p = P / Ps
    r < a :  u = 2a/(a^2+r^2),  w = (a^2-r^2)/(a^2+r^2)
    r >= a:  u = 1/r,           w = 0
s = escape amplitude (0 planar, 1 full), a = core radius, R = disc radius.
Energy density: (K/2)|grad p|^2 + f0 (1-p^2)^2, with xi^2 = K/(4 f0).
Reduced energies are energies per length divided by pi*K; reduced lengths
are divided by xi. Theta is the angle of p from the z axis when s = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import root, minimize_scalar
from scipy.special import j0, ellipkm1


def polarization(x, y, s, a):
    r = np.hypot(x, y)
    inside = r < a
    u = np.where(inside, 2*a/(a*a + r*r), 1/np.maximum(r, 1e-300))
    w = np.where(inside, (a*a - r*r)/(a*a + r*r), 0.0)
    return np.array([-u*y, u*x, s*w])


def gauss(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return (t + 1)/2, w/2


def energy_by_quadrature(s, a, R):
    """Reduced energy from the definition, gradients by central differences."""
    t, wt = gauss(80)
    b = min(a, R)
    r, w = b*t, b*wt
    if R > a:
        span = np.log(R/a)
        outer = a*np.exp(span*t)
        r = np.concatenate([r, outer])
        w = np.concatenate([w, outer*span*wt])
    angle = np.array([0.3, 1.7, 4.1])[:, None]
    x, y = r*np.cos(angle), r*np.sin(angle)
    h = 1e-5*a
    px = (polarization(x+h, y, s, a) - polarization(x-h, y, s, a))/(2*h)
    py = (polarization(x, y+h, s, a) - polarization(x, y-h, s, a))/(2*h)
    p2 = np.sum(polarization(x, y, s, a)**2, axis=0)
    density = 0.5*np.sum(px**2 + py**2, axis=0) + 0.25*(1 - p2)**2
    return 2*np.sum(density.mean(axis=0)*r*w)


J = 17/6 - 4*np.log(2)


def energy_formula(s, a, R):
    return 4/3 + 2*s*s/3 + np.log(R/a) + 0.5*a*a*J*(1 - s*s)**2


rng = np.random.default_rng(4)

# Continuity: explicit Lipschitz bound for random pairs, near and far
n = 100000
step = 10**rng.uniform(-6, 0, n)
x1, y1 = rng.uniform(-1, 1, (2, n))
x2, y2 = x1 + step*rng.normal(size=n), y1 + step*rng.normal(size=n)
s1, s2 = rng.uniform(0, 1, (2, n))
a1, a2 = rng.uniform(0.2, 1, (2, n))
change = np.linalg.norm(polarization(x1, y1, s1, a1)
                        - polarization(x2, y2, s2, a2), axis=0)
a_min = np.minimum(a1, a2)
bound = (2*np.hypot(x1-x2, y1-y2)/a_min + abs(s1-s2) + abs(a1-a2)/a_min)
assert np.all(change <= bound + 1e-12)

# Fixed rim, and smallest length on the disc equal to s
phi = np.linspace(0, 2*np.pi, 241)
rim = np.array([-np.sin(phi), np.cos(phi), 0*phi])
radii = np.linspace(0, 1, 201)[:, None]
X, Y = radii*np.cos(phi), radii*np.sin(phi)
minimum_length = {}
for s in (0.0, 0.25, 0.5, 1.0):
    for a in (0.3, 1.0):
        edge = polarization(np.cos(phi), np.sin(phi), s, a)
        assert np.allclose(edge, rim, atol=1e-12)
        length = np.linalg.norm(polarization(X, Y, s, a), axis=0)
        assert abs(length.min() - s) < 1e-12
        minimum_length[s] = length.min()
assert np.allclose(np.linalg.norm(polarization(X, Y, 1.0, 0.3), axis=0), 1)

# Planar fields with this rim keep a zero even when strongly distorted;
# the third component removes it
grid = np.linspace(-1, 1, 201)
GX, GY = np.meshgrid(grid, grid)
disc = GX**2 + GY**2 < 1
for trial in range(6):
    c = rng.uniform(-0.8, 0.8, (2, 4))

    def distorted(v):
        x, y = v
        base = polarization(x, y, 0.0, 1.0)
        bump = 1 - x*x - y*y
        return np.array([base[k] + bump*(c[k, 0] + c[k, 1]*x + c[k, 2]*y
                                         + c[k, 3]*x*y) for k in (0, 1)])
    size = np.where(disc, np.hypot(*distorted((GX, GY))), np.inf)
    k = np.unravel_index(np.argmin(size), size.shape)
    zero = root(distorted, [GX[k], GY[k]], tol=1e-12)
    assert np.linalg.norm(distorted(zero.x)) < 1e-8
    assert np.hypot(*zero.x) < 1
    full = np.sqrt(size**2 + polarization(GX, GY, 0.5, 1.0)[2]**2)
    assert full[disc].min() > 1e-3


def covered_degree(s, a):
    """Signed solid angle of the direction field over 4 pi, by triangles."""
    d = polarization(X, Y, s, a)
    d = d/np.linalg.norm(d, axis=0)
    A, B = d[:, :-1, :-1], d[:, 1:, :-1]
    C, D = d[:, 1:, 1:], d[:, :-1, 1:]
    total = 0.0
    for p, q, r in ((A, B, C), (A, C, D)):
        triple = np.sum(p*np.cross(q, r, axis=0), axis=0)
        below = 1 + np.sum(p*q + q*r + r*p, axis=0)
        total += 2*np.sum(np.arctan2(triple, below))
    return total/(4*np.pi)


degree_up, degree_down = covered_degree(1.0, 1.0), covered_degree(-1.0, 1.0)
assert abs(degree_up - 0.5) < 1e-6 and abs(degree_down + 0.5) < 1e-6
assert abs(covered_degree(0.2, 0.6) - 0.5) < 1e-6

# Symbolic divergence, twist and bend of the fully escaped field, a = 1
xs, ys, rs, ss = sp.symbols('x y r s', positive=True)
den = 1 + xs**2 + ys**2
field = sp.Matrix([-2*ys/den, 2*xs/den, (1 - xs**2 - ys**2)/den])
assert sp.simplify(sp.diff(field[0], xs) + sp.diff(field[1], ys)) == 0
curl = sp.Matrix([sp.diff(field[2], ys), -sp.diff(field[2], xs),
                  sp.diff(field[1], xs) - sp.diff(field[0], ys)])
bend_vector = field.cross(curl)
on_axis = {xs: rs, ys: 0}
twist2 = sp.factor(sp.simplify(field.dot(curl).subs(on_axis))**2)
bend2 = sp.factor(sp.simplify(bend_vector.dot(bend_vector).subs(on_axis)))
twist_part = float(sp.integrate(sp.factor(twist2*rs), (rs, 0, 1)))
bend_part = float(sp.integrate(sp.factor(bend2*rs), (rs, 0, 1)))
assert abs(twist_part - 7/3) < 1e-10 and abs(bend_part - 2/3) < 1e-10

# Energy formula against quadrature of the definition
for s, a, R in ((0, 4, 30), (0.4, 3, 30), (0.8, 12, 12), (1, 5, 40)):
    exact = energy_by_quadrature(s, a, R)
    assert abs(exact - energy_formula(s, a, R)) < 1e-6*max(1, exact)

# Fixed-length energy excess is a sum of squares for arbitrary profiles
t, wt = gauss(160)
for trial in range(5):
    c1, c2 = rng.uniform(-1, 1, 2)
    theta = 2*np.arctan(t) + c1*t*(1-t) + c2*t*t*(1-t)
    slope = 2/(1+t*t) + c1*(1-2*t) + c2*(2*t-3*t*t)
    direct = np.sum(wt*(t*slope**2 + np.sin(theta)**2/t))
    excess = np.sum(wt*(t*slope - np.sin(theta))**2/t)
    assert abs(direct - 2 - excess) < 1e-9 and direct > 2

# Worked example: rough values for a ferroelectric nematic in a pore
Ps = 0.05                 # C/m^2
K = 10e-12                # N
f0 = 4e5                  # J/m^3, model value
radius = 500e-9           # m
pore_length = 100e-6      # m
anchoring = 3e-4          # J/m^2
temperature = 350.0       # K
gap, eps_r = 1e-9, 10.0   # electrode gap (m), relative permittivity
eps = eps_r*const.epsilon_0
xi = np.sqrt(K/(4*f0))
R = radius/xi
unit = np.pi*K
ev_nm = 1e-9/const.e      # J/m to eV/nm

# Planar vortex with freely relaxed length: radial equation by Newton
N = 10000
h = R/N
x = h*np.arange(N+1)
f = x/np.sqrt(x*x + 2)
f[-1] = 1.0
xi_in = x[1:-1]
for iteration in range(40):
    g = f[1:-1]
    residual = ((f[2:] - 2*g + f[:-2])/h**2 + (f[2:] - f[:-2])/(2*h*xi_in)
                - g/xi_in**2 + g - g**3)
    band = np.zeros((3, N-1))
    band[0, 1:] = (1/h**2 + 1/(2*h*xi_in))[:-1]
    band[1] = -2/h**2 - 1/xi_in**2 + 1 - 3*g*g
    band[2, :-1] = (1/h**2 - 1/(2*h*xi_in))[1:]
    delta = solve_banded((1, 1), band, -residual)
    f[1:-1] += delta
    if np.max(abs(delta)) < 1e-10:
        break
assert np.max(abs(delta)) < 1e-10 and f.min() > -1e-12
xm, fm, df = (x[1:]+x[:-1])/2, (f[1:]+f[:-1])/2, np.diff(f)/h
length_part = h*np.sum(0.5*(1-fm**2)**2*xm)
gradient_part = h*np.sum((df**2 + fm**2/xm**2)*xm)
# Scaling identity of the radial equation checks the solution
assert abs(length_part - 0.5*(1 - (R*df[-1])**2)) < 1e-3
planar = gradient_part + length_part
curl_form = h*np.sum((df + fm/xm)**2*xm)
assert abs(curl_form - gradient_part - 1) < 1e-3

# Stability of that planar vortex against out-of-plane polarization
i = np.arange(N)
weight = np.where(i == 0, h*h/8, i*h*h)
link = i + 0.5
diagonal = (link + np.concatenate([[0], link[:-1]]))/weight - (1 - f[:-1]**2)
off = -link[:-1]/np.sqrt(weight[:-1]*weight[1:])
eigenvalue = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select='i', select_range=(0, 0))[0]
assert eigenvalue < 0

# Downhill route, energies from quadrature only
a_start = 1/np.sqrt(J)
best = minimize_scalar(lambda a: energy_by_quadrature(0, a, R),
                       bounds=(1, 12), method='bounded')
assert abs(best.x - a_start) < 1e-2
slope0 = (energy_by_quadrature(0.1, a_start, R)
          - energy_by_quadrature(0, a_start, R))/0.01
assert abs(slope0 - (-1/3 + 0.005)) < 1e-4
route = [energy_by_quadrature(np.sqrt(S), a_start, R)
         for S in np.linspace(0, 1/3, 12)]
e_start, e_partial = route[0], route[-1]
for a in np.geomspace(a_start, R, 40)[1:]:
    s_best = np.sqrt(1 - 2/(3*a*a*J))
    route.append(energy_by_quadrature(s_best, min(a, R), R))
assert np.all(np.diff(route) < 0)
escaped = energy_by_quadrature(1.0, R, R)
assert abs(escaped - 2) < 1e-6
assert abs(escaped - route[-1] - 2/(9*R*R*J)) < 1e-6
assert 0 < e_start - planar < 0.2
gain = planar - escaped
assert gain > 0

# Neglected: unequal twist and bend constants (K is the bend constant);
# the planar vortex's bend energy is taken as (K/2)|curl p|^2, also in its
# core, and the gain and the cancelling ratio depend on that choice
gain_soft = planar + 1 - (0.5*twist_part + bend_part)
ratio_limit = (planar + 1 - bend_part)/twist_part

# Neglected: finite anchoring lets the rim tilt; the tilt found here is that
# of the (K/2)|grad p|^2 energy, and a twist-bend form gives another value
strength = anchoring*radius/K


def anchored(a):
    cosine = polarization(R, 0.0, 1.0, a)[2]
    return energy_by_quadrature(1.0, a, R) + strength*cosine**2


soft_rim = minimize_scalar(anchored, bounds=(1.001*R, 2*R), method='bounded')
rim_cosine = float(polarization(R, 0.0, 1.0, soft_rim.x)[2])
assert abs(rim_cosine - 1/strength) < 1e-3

# Neglected: bound charge Ps*cos(Theta) on the two pore ends, estimated for
# a rigid full-escape profile with a = R and no screening by ions; a narrower
# escaped core has a lower end cost and can gain in a shorter pore
t, wt = gauss(100)
cosine = polarization(t, 0*t, 1.0, 1.0)[2]
kappa = np.linspace(0, 60, 3001)
transform = j0(np.outer(kappa, t)) @ (wt*t*cosine)
bare = np.pi/2*np.trapezoid(transform**2, kappa) if hasattr(
    np, 'trapezoid') else np.pi/2*np.trapz(transform**2, kappa)
t2, w2 = gauss(101)
cosine2 = polarization(t2, 0*t2, 1.0, 1.0)[2]
plus, minus = t[:, None] + t2, t[:, None] - t2
kernel = ellipkm1((minus/plus)**2)/plus
rings = (wt*t*cosine) @ kernel @ (w2*t2*cosine2)
assert abs(bare - rings) < 5e-3*bare
mean_cos2 = 2*np.sum(wt*t*cosine**2)
assert abs(mean_cos2 - (3 - 4*np.log(2))) < 1e-10
bare_end = bare*Ps**2*radius**3/eps
gap_end = mean_cos2*np.pi*radius**2*Ps**2*gap/(2*eps)
gain_J = gain*unit
bare_length, gap_length = 2*bare_end/gain_J, 2*gap_end/gain_J
thermal = const.k*temperature

print(f"Polarization Ps = {Ps*100:.1f} uC/cm2")
print(f"Elastic constant K = {K*1e12:.1f} pN")
print(f"Length-energy density f0 = {f0/1e6:.2f} MJ/m3")
print(f"Implied longitudinal susceptibility = "
      f"{Ps**2/(8*f0*const.epsilon_0):.0f} (dimensionless)")
print(f"Pore radius R = {radius*1e9:.0f} nm")
print(f"Pore length = {pore_length*1e6:.0f} um")
print(f"Temperature = {temperature:.0f} K")
print(f"Core length xi = {xi*1e9:.2f} nm; R/xi = {R:.0f}")
for s, value in minimum_length.items():
    print(f"Smallest |P| at s = {s:.2f}: {value*Ps*100:.2f} uC/cm2")
for fraction in (0.0, 0.25, 0.5, 1.0):
    v = polarization(fraction, 0.0, 1.0, 1.0)
    print(f"Full escape, r/R = {fraction:.2f}: p_phi = {v[1]:.3f}, "
          f"p_z = {v[2]:.3f}")
print(f"Degree, up / down = {degree_up:.3f} / {degree_down:.3f}")
print(f"Integral J = {J:.6f}")
print(f"Energy unit pi*K = {unit*ev_nm:.4f} eV/nm")
print(f"Best planar core radius of family = {a_start*xi*1e9:.2f} nm")
print(f"Planar family energy = {e_start:.3f} pi*K")
print(f"After s^2 = 1/3 at same core = {e_partial:.3f} pi*K")
print(f"End of downhill route = {route[-1]:.5f} pi*K, s = {s_best:.6f}")
print(f"Planar vortex, solved = {planar:.3f} pi*K = "
      f"{planar*unit*ev_nm:.3f} eV/nm")
print(f"Full escape = {escaped:.3f} pi*K = {escaped*unit*ev_nm:.3f} eV/nm")
print(f"Energy gain = {gain:.3f} pi*K = {gain_J*ev_nm:.3f} eV/nm")
print(f"Lowest out-of-plane eigenvalue = {eigenvalue:.4f} K/xi^2")
print(f"Twist / bend parts of escape = {twist_part:.4f} / {bend_part:.4f}")
print(f"Gain if twist constant is K/2 = {gain_soft:.3f} pi*K")
print(f"Twist/bend ratio that cancels gain = {ratio_limit:.2f}")
print(f"Wall anchoring = {anchoring*1e3:.2f} mJ/m2; W*R/K = {strength:.1f}")
print(f"Rim tilt out of plane = {np.degrees(np.arcsin(rim_cosine)):.2f} deg")
print(f"Bare end-charge coefficient = {bare:.4f}")
print(f"Mean of cos^2(Theta) on the end = {mean_cos2:.4f}")
print(f"Relative permittivity at ends = {eps_r:.0f}")
print(f"Bare charge energy per end = {bare_end/const.e:.3e} eV")
print(f"Pore length to repay bare ends = {bare_length*1e3:.2f} mm")
print(f"Electrode gap = {gap*1e9:.1f} nm")
print(f"Gap energy per end = {gap_end/const.e:.3e} eV")
print(f"Pore length to repay electroded ends = {gap_length*1e6:.1f} um")
print(f"Net gain, electroded pore = "
      f"{(gain_J*pore_length - 2*gap_end)/const.e:.3e} eV")
print(f"Largest gap field = {Ps/eps/1e8:.2f} MV/cm")
print(f"Largest gap voltage = {Ps/eps*gap:.3f} V")
print(f"Thermal energy = {thermal/const.e:.4f} eV")
print(f"Gain over one xi / thermal energy = {gain_J*xi/thermal:.1f}")
print("success")
```

Output:

```
Polarization Ps = 5.0 uC/cm2
Elastic constant K = 10.0 pN
Length-energy density f0 = 0.40 MJ/m3
Implied longitudinal susceptibility = 88 (dimensionless)
Pore radius R = 500 nm
Pore length = 100 um
Temperature = 350 K
Core length xi = 2.50 nm; R/xi = 200
Smallest |P| at s = 0.00: 0.00 uC/cm2
Smallest |P| at s = 0.25: 1.25 uC/cm2
Smallest |P| at s = 0.50: 2.50 uC/cm2
Smallest |P| at s = 1.00: 5.00 uC/cm2
Full escape, r/R = 0.00: p_phi = 0.000, p_z = 1.000
Full escape, r/R = 0.25: p_phi = 0.471, p_z = 0.882
Full escape, r/R = 0.50: p_phi = 0.800, p_z = 0.600
Full escape, r/R = 1.00: p_phi = 1.000, p_z = 0.000
Degree, up / down = 0.500 / -0.500
Integral J = 0.060745
Energy unit pi*K = 0.1961 eV/nm
Best planar core radius of family = 10.14 nm
Planar family energy = 5.731 pi*K
After s^2 = 1/3 at same core = 5.676 pi*K
End of downhill route = 1.99991 pi*K, s = 0.999863
Planar vortex, solved = 5.679 pi*K = 1.114 eV/nm
Full escape = 2.000 pi*K = 0.392 eV/nm
Energy gain = 3.679 pi*K = 0.721 eV/nm
Lowest out-of-plane eigenvalue = -0.2545 K/xi^2
Twist / bend parts of escape = 2.3333 / 0.6667
Gain if twist constant is K/2 = 4.846 pi*K
Twist/bend ratio that cancels gain = 2.58
Wall anchoring = 0.30 mJ/m2; W*R/K = 15.0
Rim tilt out of plane = 3.82 deg
Bare end-charge coefficient = 0.1299
Mean of cos^2(Theta) on the end = 0.2274
Relative permittivity at ends = 10
Bare charge energy per end = 2.861e+06 eV
Pore length to repay bare ends = 7.93 mm
Electrode gap = 1.0 nm
Gap energy per end = 1.574e+04 eV
Pore length to repay electroded ends = 43.6 um
Net gain, electroded pore = 4.067e+04 eV
Largest gap field = 5.65 MV/cm
Largest gap voltage = 0.565 V
Thermal energy = 0.0302 eV
Gain over one xi / thermal energy = 59.8
success
```
